**Two-way transmission in a magnetic field: Green functions against wave matching**

The program tests T_RL = T_LR for a Hermitian device with two leads, where T_ij = Tr[Γ_i G Γ_j G†] is the transmission from j to i, G is the retarded Green function and Γ_i = i(Σ_i − Σ_i†) comes from the lead self-energy Σ_i. For a model CdTe strip at 1.5 T, it asserts the identity i(G − G†) = GΓG† = G†ΓG, with Γ = Γ_L + Γ_R. An independent wave-matching calculation, which uses neither G nor Σ, is asserted to give the same transmissions, reflection and sums over entering and leaving states. On the 4 nm mesh both directions give T = 0.905, although individual channel pairs differ by up to 0.44. The program also asserts that an edge probe makes the direct transmissions unequal in the field, and that a zero-current voltage probe restores equality of the effective ones. Uniform absorption of 0.1 meV lowers the transmission by about a quarter but separates the directions by only 0.3% on the same mesh. A three-site ring tests the closed formula for the imbalance caused by flux and a third lead together. Further runs show the effects of spin terms, a temperature of 1 K and a finer mesh; each shifts T by less than 1% and leaves the two directions equal.

## Numerical check

```python
"""Two-terminal coherent transmission is equal in both directions in a magnetic field.

Result under test: for Hermitian H and two leads only,
    Tr[Gam_R G Gam_L G^+] = Tr[Gam_L G Gam_R G^+],
because i(G - G^+) = G Gam G^+ = G^+ Gam G with Gam = Gam_L + Gam_R.
G = (E - H - Sig_L - Sig_R)^-1 is the retarded Green function, Sig_i a lead
self-energy, Gam_i = i(Sig_i - Sig_i^+). T_ij is the transmission from j to i.
Energies are in meV, lengths in nm, fields in tesla.
The independent side solves wave matching with lead modes, without G or Sig.
"""
import numpy as np
from scipy import constants as sc

MASS, G_FACTOR, GAP = 0.10, -1.6, 1600.0      # rough values for CdTe
DRESSELHAUS = 40.0                            # meV nm^3, rough
MOBILITY = 1.0e5                              # cm^2/(V s), rough
WELL = 20.0                                   # quantum-well thickness, nm
WIDTH, LENGTH = 64.0, 80.0
ENERGY, FIELD, TEMPERATURE = 6.5, 1.5, 1.0
BUMPS = [(26.0, 14.0, 9.0, 8.0), (54.0, -10.0, 7.0, 8.0)]  # x, y, height, sigma
KIN = sc.hbar**2 / (2 * MASS * sc.m_e) / sc.e * 1e21       # hbar^2/2m, meV nm^2


def dag(m):
    return m.conj().T


def strip(field, cells=16):
    """Device Hamiltonian, lead column, hop matrix x -> x+1, mesh, columns."""
    a = WIDTH / cells
    hop = KIN / a**2
    rows, cols = cells - 1, int(round(LENGTH / a)) + 1
    y = (np.arange(rows) - (rows - 1) / 2) * a
    column = 4 * hop * np.eye(rows) - hop * (np.eye(rows, k=1) + np.eye(rows, k=-1))
    phase = sc.e * field * a * y * 1e-18 / sc.hbar
    forward = np.diag(-hop * np.exp(1j * phase))
    x = np.arange(cols) * a
    potential = np.zeros((cols, rows))
    for xc, yc, height, sigma in BUMPS:
        r2 = (x[:, None] - xc)**2 + (y[None, :] - yc)**2
        potential += height * np.exp(-r2 / (2 * sigma**2))
    step = np.kron(np.eye(cols, k=-1), forward)
    ham = np.kron(np.eye(cols), column) + step + dag(step) + np.diag(potential.ravel())
    return ham, column, forward, a, cols


def lead_sigma(energy, column, to_next):
    """Self-energy of a half-infinite lead by decimation; to_next = H(x, next)."""
    z = (energy + 1e-6j) * np.eye(len(column))
    alpha, beta = to_next.astype(complex), dag(to_next)
    surface, bulk = column.astype(complex), column.astype(complex)
    for _ in range(60):
        g = np.linalg.inv(z - bulk)
        inward = alpha @ g @ beta
        surface = surface + inward
        bulk = bulk + inward + beta @ g @ alpha
        alpha, beta = alpha @ g @ alpha, beta @ g @ beta
        if np.abs(alpha).max() + np.abs(beta).max() < 1e-12:
            break
    else:
        raise RuntimeError("decimation did not converge")
    return to_next @ np.linalg.inv(z - surface) @ dag(to_next)


def sigmas(energy, column, forward, cols):
    n = len(column)
    left = np.zeros((n * cols, n * cols), complex)
    right = left.copy()
    left[:n, :n] = lead_sigma(energy, column, forward)
    right[-n:, -n:] = lead_sigma(energy, column, dag(forward))
    return left, right


def gamma(sigma):
    return 1j * (sigma - dag(sigma))


def green(energy, ham, *sigma_list):
    return np.linalg.inv(energy * np.eye(len(ham)) - ham - sum(sigma_list))


def trans(g_to, g, g_from):
    return np.sum((g_to @ g) * (g_from @ dag(g)).T).real


def both_ways(energy, field, cells=16, probe=None):
    ham, column, forward, _, cols = strip(field, cells)
    sl, sr = sigmas(energy, column, forward, cols)
    extra = [] if probe is None else [probe]
    g = green(energy, ham, sl, sr, *extra)
    return trans(gamma(sr), g, gamma(sl)), trans(gamma(sl), g, gamma(sr))


def scattering_states(energy, ham, column, forward):
    """S matrix and device wave functions from direct matching to lead modes."""
    n, size = len(column), len(ham)
    back = dag(forward)
    inv_back = np.linalg.inv(back)
    transfer = np.block([[inv_back @ (energy * np.eye(n) - column), -inv_back @ forward],
                         [np.eye(n), np.zeros((n, n))]])
    lam, vec = np.linalg.eig(transfer)
    sets = {1: [], -1: []}
    for value, v in zip(lam, vec.T):
        u = v[:n] / np.linalg.norm(v[:n])
        if abs(abs(value) - 1) < 1e-7:
            flux = 2 * np.imag(np.conj(value) * (u.conj() @ forward @ u))
            sets[int(np.sign(flux))].append((0, -abs(np.angle(value)), value,
                                            u / np.sqrt(abs(flux))))
        else:
            sets[1 if abs(value) < 1 else -1].append((1, abs(value), value, u))
    packed = {}
    for direction, modes in sets.items():
        modes.sort(key=lambda m: (m[0], m[1]))
        assert len(modes) == n
        packed[direction] = (np.array([m[2] for m in modes]),
                             np.array([m[3] for m in modes]).T,
                             sum(m[0] == 0 for m in modes))
    lam_r, u_r, p = packed[1]
    lam_l, u_l, p_left = packed[-1]
    assert p == p_left
    big = np.zeros((size + 2 * n, size + 2 * n), complex)
    big[:size, :size] = energy * np.eye(size) - ham
    big[:n, size:size + n] = -forward @ u_l
    big[size - n:size, size + n:] = -back @ u_r @ np.diag(lam_r)
    big[size:size + n, :n] = np.eye(n)
    big[size:size + n, size:size + n] = -u_l @ np.diag(lam_l)
    big[size + n:, size - n:size] = np.eye(n)
    big[size + n:, size + n:] = -u_r
    rhs = np.zeros((size + 2 * n, 2 * p), complex)
    rhs[:n, :p] = forward @ u_r[:, :p]
    rhs[size:size + n, :p] = u_r[:, :p] * lam_r[:p]
    rhs[size - n:size, p:] = back @ (u_l[:, :p] * lam_l[:p])
    rhs[size + n:, p:] = u_l[:, :p]
    answer = np.linalg.solve(big, rhs)
    s = np.vstack([answer[size:size + p], answer[size + n:size + n + p]])
    return s, answer[:size], p


def relative(m1, m2):
    return np.linalg.norm(m1 - m2) / np.linalg.norm(m2)


# ---- the strip in the field: Green function side
ham, column, forward, mesh, cols = strip(FIELD)
rows = len(column)
sig_l, sig_r = sigmas(ENERGY, column, forward, cols)
gam_l, gam_r = gamma(sig_l), gamma(sig_r)
g = green(ENERGY, ham, sig_l, sig_r)
spectral = 1j * (g - dag(g))
entry_l, exit_l = g @ gam_l @ dag(g), dag(g) @ gam_l @ g
gam = gam_l + gam_r
assert relative(g @ gam @ dag(g), spectral) < 1e-9
assert relative(dag(g) @ gam @ g, spectral) < 1e-9
t_rl, t_lr = trans(gam_r, g, gam_l), trans(gam_l, g, gam_r)
assert abs(t_rl - t_lr) < 1e-9
asymmetry = np.abs(np.abs(g) - np.abs(g.T)).max() / np.abs(g).max()
assert asymmetry > 1e-2
parts_differ = relative(exit_l, entry_l)
assert parts_differ > 1e-2
trace_la = np.trace(gam_l @ spectral).real
common = trans(gam_l, g, gam_l)

# ---- wave matching side; 1e-4 allows for the 1e-6 meV broadening in decimation
s, psi, channels = scattering_states(ENERGY, ham, column, forward)
assert np.abs(dag(s) @ s - np.eye(2 * channels)).max() < 1e-8
prob = np.abs(s)**2
p_rl, p_lr = prob[channels:, :channels], prob[:channels, channels:]
reflection = prob[:channels, :channels].sum()
assert abs(p_rl.sum() - t_rl) < 1e-4 and abs(p_lr.sum() - t_lr) < 1e-4
assert abs(reflection - (channels - trace_la + common)) < 1e-4
leaving = psi @ dag(s)                        # each column has one outgoing channel
assert relative(entry_l, psi[:, :channels] @ dag(psi[:, :channels])) < 1e-4
assert relative(exit_l, leaving[:, :channels] @ dag(leaving[:, :channels])) < 1e-4
pair_gap = np.abs(p_rl - p_lr.T).max()
assert pair_gap > 1e-3

# ---- zero field and reversed field; 1e-6 allows for rounding in decimation
ham0, column0, forward0, _, _ = strip(0.0)
sl0, sr0 = sigmas(ENERGY, column0, forward0, cols)
g0 = green(ENERGY, ham0, sl0, sr0)
assert relative(g0, g0.T) < 1e-6
t_zero = trans(gamma(sr0), g0, gamma(sl0))
rl_reversed, lr_reversed = both_ways(ENERGY, -FIELD)
assert abs(rl_reversed - t_lr) < 1e-6 and abs(rl_reversed - t_rl) < 1e-6

# ---- third terminal on the upper edge
PROBE_RATE = 4.0
probe_sites = np.arange(8, 13) * rows + rows - 1
probe_diag = np.zeros(len(ham), complex)
probe_diag[probe_sites] = -0.5j * PROBE_RATE
sig_p = np.diag(probe_diag)
gam3 = {"L": gam_l, "R": gam_r, "P": gamma(sig_p)}
g3 = green(ENERGY, ham, sig_l, sig_r, sig_p)
t3 = {i + j: trans(gam3[i], g3, gam3[j]) for i in "LRP" for j in "LRP" if i != j}
circulation = t3["LR"] - t3["RL"]
assert abs(circulation) > 1e-3
assert abs(circulation - (t3["PL"] - t3["LP"])) < 1e-9
probe_out = t3["PL"] + t3["PR"]
eff_rl = t3["RL"] + t3["RP"] * t3["PL"] / probe_out
eff_lr = t3["LR"] + t3["LP"] * t3["PR"] / probe_out
assert abs(eff_rl - eff_lr) < 1e-9
probe_zero = both_ways(ENERGY, 0.0, probe=sig_p)
assert abs(probe_zero[0] - probe_zero[1]) < 1e-6

# ---- uniform absorption -i*LOSS in the device
LOSS = 0.1
g_loss = green(ENERGY, ham, sig_l, sig_r, -1j * LOSS * np.eye(len(ham)))
loss_rl, loss_lr = trans(gam_r, g_loss, gam_l), trans(gam_l, g_loss, gam_r)
loss_formula = 2 * LOSS * np.trace(gam_l @ (dag(g_loss) @ g_loss - g_loss @ dag(g_loss))).real
assert abs(loss_lr - loss_rl - loss_formula) < 1e-9
assert abs(loss_lr - loss_rl) > 1e-6

# ---- three-site ring, hopping h, flux phase on the link 3 -> 2
RING_H, RING_E, RING_RATE, RING_PHASE = 1.0, 0.5, 1.0, np.pi / 2


def ring(third_rate):
    h = np.zeros((3, 3), complex)
    h[1, 0] = h[2, 0] = RING_H
    h[1, 2] = RING_H * np.exp(1j * RING_PHASE)
    h = h + dag(h)
    rates = np.array([RING_RATE, RING_RATE, third_rate])
    inverse = RING_E * np.eye(3) - h + 0.5j * np.diag(rates)
    gr = np.linalg.inv(inverse)
    t21 = rates[0] * rates[1] * abs(gr[1, 0])**2
    t12 = rates[0] * rates[1] * abs(gr[0, 1])**2
    formula = 2 * rates.prod() * RING_H**3 * np.sin(RING_PHASE) / abs(np.linalg.det(inverse))**2
    assert abs(t21 - t12 - formula) < 1e-12
    return t21, t12, gr[1, 0], gr[0, 1], abs(np.linalg.det(inverse))**2


ring_two, ring_three = ring(0.0), ring(RING_RATE)
assert abs(ring_two[0] - ring_two[1]) < 1e-12
assert abs(ring_two[2] - ring_two[3]) > 1e-2

# ---- effects left out of the spinless, zero-temperature, finite-mesh model
zeeman = abs(G_FACTOR) * sc.physical_constants["Bohr magneton"][0] * FIELD / sc.e * 1e3
beta = DRESSELHAUS * (np.pi / WELL)**2
k_fermi = np.sqrt(ENERGY / KIN)
sx = np.array([[0, 1], [1, 0]], complex)
sy = np.array([[0, -1j], [1j, 0]])
sz = np.diag([1.0, -1.0])
unit_hop = forward / (-KIN / mesh**2)
kx = np.kron(np.eye(cols, k=-1), 1j * unit_hop / (2 * mesh))
ky = np.kron(np.eye(cols), 1j * np.eye(rows, k=-1) / (2 * mesh))
kx, ky = kx + dag(kx), ky + dag(ky)
ham_spin = (np.kron(ham, np.eye(2)) + 0.5 * np.sign(G_FACTOR) * zeeman * np.kron(np.eye(len(ham)), sz)
            + beta * (np.kron(ky, sy) - np.kron(kx, sx)))
sls, srs = np.kron(sig_l, np.eye(2)), np.kron(sig_r, np.eye(2))
gs = green(ENERGY, ham_spin, sls, srs)
spin_rl, spin_lr = trans(gamma(srs), gs, gamma(sls)), trans(gamma(sls), gs, gamma(srs))
assert abs(spin_rl - spin_lr) < 1e-9

kt = sc.k * TEMPERATURE / sc.e * 1e3
grid = np.linspace(-8, 8, 21)
weight = 0.25 / np.cosh(grid / 2)**2
weight /= weight.sum()
pairs = np.array([both_ways(ENERGY + u * kt, FIELD) for u in grid])
thermal_rl, thermal_lr = weight @ pairs
assert np.abs(pairs[:, 0] - pairs[:, 1]).max() < 1e-9
fine_rl, fine_lr = both_ways(ENERGY, FIELD, cells=24)
assert abs(fine_rl - fine_lr) < 1e-9
free_path = sc.hbar * k_fermi * 1e9 * MOBILITY * 1e-4 / sc.e * 1e9
well_ground = KIN * (np.pi / WELL)**2
density = ENERGY / (2 * np.pi * KIN) * 1e14
quantum = 2 * sc.e**2 / sc.h * 1e6

print(f"CdTe rough inputs: mass {MASS} m_e, g {G_FACTOR}, gap {GAP:.0f} meV")
print(f"rough Dresselhaus {DRESSELHAUS:.0f} meV nm^3, mobility {MOBILITY:.0e} cm2/Vs")
print(f"strip width {WIDTH:.0f} nm, length {LENGTH:.0f} nm, well {WELL:.0f} nm")
print(f"mesh {mesh:.1f} nm, {rows} rows x {cols} columns, hopping {KIN / mesh**2:.3f} meV")
for xc, yc, height, sigma in BUMPS:
    print(f"bump at x={xc:.0f}, y={yc:.0f} nm: height {height:.0f} meV, sigma {sigma:.0f} nm")
print(f"energy {ENERGY} meV, field {FIELD} T, bulk sheet density {density:.2e} cm^-2")
print(f"magnetic length {np.sqrt(sc.hbar / (sc.e * FIELD)) * 1e9:.2f} nm")
print(f"cyclotron energy {sc.hbar * sc.e * FIELD / (MASS * sc.m_e) / sc.e * 1e3:.3f} meV")
print(f"open channels per lead: {channels}")
print(f"max ||G_ij|-|G_ji|| / max|G|: {asymmetry:.4f}")
print(f"relative difference of G Gam_L G+ and G+ Gam_L G: {parts_differ:.4f}")
print(f"Tr[Gam_L A] = {trace_la:.6f}, common term = {common:.6f}")
print(f"Green function: T_RL = {t_rl:.6f}, T_LR = {t_lr:.6f}")
print(f"|T_RL - T_LR| = {abs(t_rl - t_lr):.1e}")
print(f"wave matching: T_RL = {p_rl.sum():.6f}, T_LR = {p_lr.sum():.6f}")
print(f"wave matching: reflection on the left = {reflection:.6f}")
print(f"conductance (2e^2/h) T = {quantum * t_rl:.3f} uS")
for m in range(channels):
    for n in range(channels):
        print(f"L{n+1}->R{m+1}: {p_rl[m, n]:.5f}; reverse R{m+1}->L{n+1}: {p_lr[n, m]:.5f}")
print(f"largest channel-pair difference {pair_gap:.5f}")
print(f"zero field T = {t_zero:.6f}; reversed field T_RL = {rl_reversed:.6f}")
print(f"edge probe: rate {PROBE_RATE} meV on {len(probe_sites)} edge sites")
print(f"with probe: T_RL = {t3['RL']:.6f}, T_LR = {t3['LR']:.6f}")
print(f"with probe: T_PL = {t3['PL']:.6f}, T_LP = {t3['LP']:.6f}")
print(f"with probe: T_PR = {t3['PR']:.6f}, T_RP = {t3['RP']:.6f}")
print(f"circulating part T_LR - T_RL = {circulation:.6f}")
print(f"voltage probe: T_eff L to R {eff_rl:.6f}, R to L {eff_lr:.6f}")
print(f"probe at zero field: T_RL {probe_zero[0]:.6f}, T_LR {probe_zero[1]:.6f}")
print(f"uniform loss {LOSS} meV: T_RL = {loss_rl:.6f}, T_LR = {loss_lr:.6f}")
print(f"ring: h {RING_H}, E {RING_E}, rates {RING_RATE} meV, phase {RING_PHASE:.4f} rad")
print(f"ring, 2 leads: G_21 = {ring_two[2]:.4f}, G_12 = {ring_two[3]:.4f} 1/meV")
print(f"ring, 2 leads: T_21 = {ring_two[0]:.6f}, T_12 = {ring_two[1]:.6f}")
print(f"ring, 3 leads: T_21 = {ring_three[0]:.6f}, T_12 = {ring_three[1]:.6f}")
print(f"ring |det|^2: 2 leads {ring_two[4]:.5f}, 3 leads {ring_three[4]:.5f} meV^6")
print(f"Zeeman splitting {zeeman:.4f} meV, hard-wall linear Dresselhaus splitting {2 * beta * k_fermi:.4f} meV")
print(f"with spin terms: T per spin {spin_rl / 2:.6f} (L to R), {spin_lr / 2:.6f} (R to L)")
print(f"thermal average at {TEMPERATURE} K: {thermal_rl:.6f} and {thermal_lr:.6f}")
print(f"finer mesh {WIDTH / 24:.3f} nm: {fine_rl:.6f} and {fine_lr:.6f}")
print(f"nonparabolicity scale (E + well energy)/gap = {(ENERGY + well_ground) / GAP:.4f}")
print(f"next hard-wall well subband lies {3 * well_ground:.2f} meV higher")
print(f"mean free path from mobility {free_path:.0f} nm")
print("all assertions hold")
```

It prints:

```
CdTe rough inputs: mass 0.1 m_e, g -1.6, gap 1600 meV
rough Dresselhaus 40 meV nm^3, mobility 1e+05 cm2/Vs
strip width 64 nm, length 80 nm, well 20 nm
mesh 4.0 nm, 15 rows x 21 columns, hopping 23.812 meV
bump at x=26, y=14 nm: height 9 meV, sigma 8 nm
bump at x=54, y=-10 nm: height 7 meV, sigma 8 nm
energy 6.5 meV, field 1.5 T, bulk sheet density 2.72e+11 cm^-2
magnetic length 20.95 nm
cyclotron energy 1.737 meV
open channels per lead: 2
max ||G_ij|-|G_ji|| / max|G|: 0.5377
relative difference of G Gam_L G+ and G+ Gam_L G: 0.9724
Tr[Gam_L A] = 3.290884, common term = 2.385912
Green function: T_RL = 0.904972, T_LR = 0.904972
|T_RL - T_LR| = 8.9e-16
wave matching: T_RL = 0.904972, T_LR = 0.904972
wave matching: reflection on the left = 1.095028
conductance (2e^2/h) T = 70.118 uS
L1->R1: 0.06746; reverse R1->L1: 0.25836
L2->R1: 0.50033; reverse R1->L2: 0.06181
L1->R2: 0.16499; reverse R2->L1: 0.47627
L2->R2: 0.17218; reverse R2->L2: 0.10852
largest channel-pair difference 0.43852
zero field T = 0.981049; reversed field T_RL = 0.904972
edge probe: rate 4.0 meV on 5 edge sites
with probe: T_RL = 0.869676, T_LR = 0.898048
with probe: T_PL = 0.038064, T_LP = 0.009692
with probe: T_PR = 0.045882, T_RP = 0.074254
circulating part T_LR - T_RL = 0.028372
voltage probe: T_eff L to R 0.903345, R to L 0.903345
probe at zero field: T_RL 0.962196, T_LR 0.962196
uniform loss 0.1 meV: T_RL = 0.675023, T_LR = 0.676921
ring: h 1.0, E 0.5, rates 1.0 meV, phase 1.5708 rad
ring, 2 leads: G_21 = -0.5333-0.4000j, G_12 = 0.0000+0.6667j 1/meV
ring, 2 leads: T_21 = 0.444444, T_12 = 0.444444
ring, 3 leads: T_21 = 0.540541, T_12 = 0.108108
ring |det|^2: 2 leads 2.81250, 3 leads 4.62500 meV^6
Zeeman splitting 0.1389 meV, hard-wall linear Dresselhaus splitting 0.2578 meV
with spin terms: T per spin 0.905295 (L to R), 0.905295 (R to L)
thermal average at 1.0 K: 0.908626 and 0.908626
finer mesh 2.667 nm: 0.902424 and 0.902424
nonparabolicity scale (E + well energy)/gap = 0.0099
next hard-wall well subband lies 28.20 meV higher
mean free path from mobility 860 nm
all assertions hold
```
